# Exact exchange with selected-column localized orbitals and overlap screening: a program that tests the result

```python
"""Exact exchange with localized orbitals from selected density-matrix columns.

Result under test: for a gapped system the exchange energy is the same in any
orthogonal gauge of the occupied orbitals; in the localized gauge the pairs with
normalized density overlap o_ij >= eps grow linearly with the number of orbitals,
and the dropped energy is positive and at most v_max * sum(D_ij).
Symbols (Hartree atomic units):
  psi, phi : canonical and localized orbitals, one per row, on a real-space grid
  D_ij     : integral of phi_i^2 phi_j^2;  o_ij = D_ij / sqrt(D_ii D_jj)
  K_ij     : exchange integral of the pair density phi_i phi_j
  E_x      : -sum_ij K_ij (closed shell)
Model: chain of Gaussian wells; all orbitals share the transverse density
exp(-rho^2/b^2)/(pi b^2); the interaction is erfc(omega r)/r in 3D.
"""
import numpy as np
from scipy.linalg import eigh, qr
from scipy.special import exp1, erfc

SPACING, DEPTH, WIDTH, SHIFT = 4.0, 1.5, 1.0, 0.1
B_PERP, OMEGA = 1.0, 0.2
POINTS = 16                       # grid points per well
H = SPACING / POINTS
EPS = 1e-6
V_MAX = np.log(1 + 1 / (2 * OMEGA**2 * B_PERP**2))


def kernel(q):
    """Transversely averaged erfc kernel in reciprocal space."""
    q = np.asarray(q, float)
    out = np.full(q.shape, V_MAX)
    s = q > 0
    x = q[s]**2 * B_PERP**2 / 2
    out[s] = np.exp(x) * (exp1(x) - exp1(x + q[s]**2 / (4 * OMEGA**2)))
    return out


def solve(n, n_occ, shift):
    """Lowest states in a real plane-wave basis free of pair aliasing."""
    ng, length = POINTS * n, SPACING * n
    z = H * np.arange(ng)
    rng = np.random.default_rng(7)
    centres = SPACING * np.arange(n) + rng.uniform(-shift, shift, n)
    dist = z[:, None] - centres
    dist -= length * np.round(dist / length)
    pot = -DEPTH * np.exp(-dist**2 / (2 * WIDTH**2)).sum(axis=1)
    g = 2 * np.pi * np.arange(1, ng // 4) / length
    arg = np.outer(z, g)
    basis = np.hstack([np.full((ng, 1), 1 / np.sqrt(length)),
                       np.sqrt(2 / length) * np.cos(arg),
                       np.sqrt(2 / length) * np.sin(arg)])
    ham = H * basis.T @ (pot[:, None] * basis)
    ham += np.diag(np.concatenate([[0.0], g**2 / 2, g**2 / 2]))
    energy, vec = eigh(ham, subset_by_index=[0, n_occ])
    return energy, np.ascontiguousarray((basis @ vec[:, :n_occ]).T)


def localize(psi):
    """Selected columns of the projector, symmetrically orthonormalized."""
    n = len(psi)
    _, _, pivots = qr(psi, mode='economic', pivoting=True)
    sel = np.sort(pivots[:n])
    columns = H * psi.T @ psi[:, sel]
    ev, vec = np.linalg.eigh(columns[sel])
    inv_root = (vec / np.sqrt(ev)) @ vec.T
    phi = np.ascontiguousarray((columns @ inv_root).T) / np.sqrt(H)
    return phi, sel, ev


def overlaps(phi):
    dens = phi**2
    d = H * dens @ dens.T
    norm = np.sqrt(np.diag(d))
    return d, d / np.outer(norm, norm)


def pair_energies(left, right):
    """Exchange integrals of one orbital with several, on a periodic grid."""
    ng = right.shape[1]
    q = 2 * np.pi * np.fft.rfftfreq(ng, H)
    weight = np.full(len(q), 2.0)
    weight[0] = weight[-1] = 1.0
    rho = H * np.fft.rfft(left * right, axis=1)
    return (np.abs(rho)**2) @ (weight * kernel(q)) / (ng * H)


def exchange_matrix(phi):
    k = np.zeros((len(phi), len(phi)))
    for i in range(len(phi)):
        k[i, i:] = pair_energies(phi[i], phi[i:])
        k[i:, i] = k[i, i:]
    return k


def unique_pairs(o, eps):
    return int(np.count_nonzero(np.triu(o >= eps)))


def separations(sel, n):
    d = np.abs(sel[:, None] - sel) * H
    return np.minimum(d, n * SPACING - d)


print(f"well depth {DEPTH} hartree, width {WIDTH} bohr, spacing {SPACING} bohr")
print(f"random shifts up to {SHIFT} bohr; grid step {H} bohr")
print(f"transverse b {B_PERP} bohr; omega {OMEGA} 1/bohr; eps {EPS:.0e}")

# Kernel against direct quadrature of the averaged 3D interaction.
x, w = np.polynomial.legendre.leggauss(600)
r, wr = 20 * (x + 1), 20 * w
mu, wm = (x + 1) / 2, w / 2
trans = np.exp(-np.outer(r**2, 1 - mu**2) / (2 * B_PERP**2)) / B_PERP**2
for q in (0.0, 0.5, 1.0, 2.0):
    angular = 2 * (trans * np.cos(q * np.outer(r, mu))) @ wm
    direct = np.sum(wr * r * erfc(OMEGA * r) * angular)
    assert abs(direct - kernel(np.array([q]))[0]) < 1e-8
assert np.all(kernel(np.linspace(0, 12, 500)) <= V_MAX + 1e-12)
print(f"largest kernel value v_max {V_MAX:.5f} hartree bohr")

# Chains of growing length.
data = {}
for n in (8, 16, 32, 64, 128):
    energy, psi = solve(n, n, SHIFT)
    phi, sel, ev = localize(psi)
    d, o = overlaps(phi)
    assert np.allclose(H * phi @ phi.T, np.eye(n), atol=1e-10)
    data[n] = dict(e=energy, psi=psi, phi=phi, sel=sel, ev=ev, d=d, o=o)
    m = unique_pairs(o, EPS)
    print(f"N {n}: kept pairs {m} of {n*(n+1)//2}, per orbital {m/n:.3f}, "
          f"cond {ev[-1]/ev[0]:.3f}")
per_orb = {n: unique_pairs(data[n]['o'], EPS) / n for n in data}
assert abs(per_orb[128] / per_orb[64] - 1) < 0.05
cond = {n: data[n]['ev'][-1] / data[n]['ev'][0] for n in data}
assert cond[128] < 1.5 * cond[32]
e = data[128]['e']
assert e[128] - e[127] > 0.1
print(f"N 128: band {e[0]:.4f} to {e[127]:.4f}, gap {e[128]-e[127]:.4f} hartree")

# Gauge independence and the density-matrix form, at 32 wells.
c = data[32]
psi, phi, sel = c['psi'], c['phi'], c['sel']
rot = np.linalg.qr(np.random.default_rng(3).normal(size=(32, 32)))[0]
phi_rot, sel_rot, _ = localize(rot @ psi)
assert np.array_equal(sel, sel_rot) and np.allclose(phi, phi_rot, atol=1e-9)
u = H * psi @ phi.T
assert np.allclose(u.T @ u, np.eye(32), atol=1e-10)
ng = psi.shape[1]
vq = kernel(2 * np.pi * np.fft.rfftfreq(ng, H))
v_real = np.fft.irfft(vq, n=ng) / H
idx = np.arange(ng)
v_mat = v_real[(idx[:, None] - idx) % ng]
dm = psi.T @ psi
e_dm = -H**2 * np.sum(dm**2 * v_mat)
e_can = -exchange_matrix(psi).sum()
e_loc = -exchange_matrix(phi).sum()
assert abs(e_can - e_dm) < 1e-9 and abs(e_loc - e_dm) < 1e-9
print(f"N 32: E_x canonical {e_can:.9f} hartree")
print(f"N 32: E_x localized {e_loc:.9f} hartree")
print(f"N 32: E_x from density matrix {e_dm:.9f} hartree")

# Exchange operator: exact action, screened action, error bound.
terms = np.empty((32, 32, ng))
for i in range(32):
    pair_pot = np.fft.irfft(np.fft.rfft(phi[i] * phi, axis=1) * vq, n=ng, axis=1)
    terms[i] = -phi * pair_pot
exact = terms.sum(axis=1)
reference = -H * (dm * v_mat) @ psi.T
assert np.allclose(u @ exact, reference.T, atol=1e-9)
residual = {}
peak = np.abs(phi).max(axis=1)
for eps in (1e-3, 1e-6, 1e-9):
    keep = c['o'] >= eps
    screened = np.einsum('ij,ijg->ig', keep.astype(float), terms)
    err = np.sqrt(H * np.sum((screened - exact)**2, axis=1))
    bound = V_MAX * np.sum(np.where(keep, 0, np.sqrt(c['d']) * peak), axis=1)
    assert np.all(err <= bound + 1e-12)
    mat = H * phi @ screened.T
    asym = np.abs(mat - mat.T).max()
    residual[eps] = err.max()
    print(f"N 32 operator, eps {eps:.0e}: max error {err.max():.3e}, "
          f"bound {bound.max():.3e}, asymmetry {asym:.3e} hartree")
    if eps == EPS:
        assert asym > 1e-10
slope_op = np.log10(residual[1e-3] / residual[1e-9]) / 6
assert 0.3 < slope_op < 0.7

# Energy error and its bound at 128 wells.
c = data[128]
k_loc, k_can = exchange_matrix(c['phi']), exchange_matrix(c['psi'])
assert abs(k_loc.sum() - k_can.sum()) < 1e-8
assert np.all(k_loc <= V_MAX * c['d'] + 1e-12)
print(f"N 128: E_x per orbital {-k_loc.sum()/128:.8f} hartree")
e_err = {}
for eps in (1e-3, 1e-4, 1e-5, 1e-6, 1e-7, 1e-8, 1e-9):
    drop = c['o'] < eps
    e_err[eps] = k_loc[drop].sum() / 128
    bound = V_MAX * c['d'][drop].sum() / 128
    assert 0 < e_err[eps] <= bound
    print(f"N 128, eps {eps:.0e}: pairs {unique_pairs(c['o'], eps)}, error per "
          f"orbital {e_err[eps]:.3e}, bound {bound:.3e} hartree")
slope_e = np.log10(e_err[1e-3] / e_err[1e-9]) / 6
assert 0.65 < slope_e < 1.35
print(f"mean power of eps: energy {slope_e:.3f}, operator {slope_op:.3f}")
m_loc = unique_pairs(c['o'], EPS)
m_can = unique_pairs(overlaps(c['psi'])[1], EPS)
assert m_can > 4 * m_loc
print(f"N 128: pairs kept with canonical orbitals {m_can}")

# Range predicted from the 32-well chain, tested on the 128-well chain.
s = data[32]
dist = separations(s['sel'], 32)
use = np.triu(s['o'] > 1e-12, 1)
x, y = dist[use], np.log(s['o'][use])
slope, _ = np.polyfit(x, y, 1)
gamma = -slope
prefactor = 10 * np.exp(np.max(y + gamma * x))   # tenfold margin for disorder
reach = np.log(prefactor / EPS) / gamma
dist = separations(c['sel'], 128)
farthest = dist[c['o'] >= EPS].max()
d_min = dist[np.triu_indices(128, 1)].min()
count_bound = 128 * (1 + reach / d_min)
assert farthest <= reach and m_loc <= count_bound
print(f"overlap decay rate from N 32: {gamma:.4f} 1/bohr")
print(f"envelope prefactor with tenfold margin: {prefactor:.4f}")
print(f"predicted reach {reach:.3f} bohr; farthest kept at N 128 {farthest:.3f} bohr")
print(f"smallest distance between selected grid points {d_min:.3f} bohr; pair bound {count_bound:.1f}")

# Every kept pair solved in a box of fixed length.
box_points = 16 * POINTS
e_box = 0.0
for i in range(128):
    partners = np.flatnonzero(c['o'][i] >= EPS)
    partners = partners[partners >= i]
    window = (c['sel'][i] - box_points // 2 + np.arange(box_points)) % (128 * POINTS)
    k = pair_energies(c['phi'][i, window], c['phi'][np.ix_(partners, window)])
    e_box -= np.sum(np.where(partners == i, 1, 2) * k)
e_scr = -k_loc[c['o'] >= EPS].sum()
assert abs(e_box / e_scr - 1) < 1e-7
print(f"box length {box_points*H:.1f} bohr; screened E_x full cell {e_scr:.8f} hartree")
print(f"screened E_x from boxes {e_box:.8f} hartree")
print(f"grid points transformed: boxes {m_loc*box_points}, "
      f"all pairs in full cell {128*129//2*128*POINTS}")

# Metallic contrast: ordered chain, lowest band filled to one orbital more than
# half, which closes the shell.
for n in (64, 128):
    n_occ = n // 2 + 1
    _, psi_m = solve(n, n_occ, 0.0)
    m = unique_pairs(overlaps(localize(psi_m)[0])[1], EPS)
    total = n_occ * (n_occ + 1) // 2
    assert m > 0.9 * total
    print(f"metal, {n_occ} orbitals: kept pairs {m} of {total}")

# Cubic separable crystal: overlaps are products of chain overlaps.
partners_3d = {}
for n in (4, 8, 16, 24):
    energy, psi = solve(n, n, SHIFT)
    gap_3d = energy[n] + 2 * energy[0] - 3 * energy[n - 1]
    assert gap_3d > 0
    o = overlaps(localize(psi)[0])[1]
    vals = np.sort(o[o >= EPS])
    prod = np.outer(vals, vals).ravel()
    prod = prod[prod >= EPS]
    ordered = len(vals) * len(prod) - int(np.searchsorted(vals, EPS / prod).sum())
    pairs = (ordered + n**3) // 2
    partners_3d[n] = pairs / n**3
    print(f"3D, N {n**3}: kept pairs {pairs}, per orbital {pairs/n**3:.3f}, "
          f"gap {gap_3d:.4f} hartree")
assert abs(partners_3d[24] / partners_3d[16] - 1) < 0.10

print("tests ok")
```

Printed output:

```
well depth 1.5 hartree, width 1.0 bohr, spacing 4.0 bohr
random shifts up to 0.1 bohr; grid step 0.25 bohr
transverse b 1.0 bohr; omega 0.2 1/bohr; eps 1e-06
largest kernel value v_max 2.60269 hartree bohr
N 8: kept pairs 32 of 36, per orbital 4.000, cond 1.279
N 16: kept pairs 64 of 136, per orbital 4.000, cond 1.279
N 32: kept pairs 128 of 528, per orbital 4.000, cond 1.282
N 64: kept pairs 256 of 2080, per orbital 4.000, cond 1.282
N 128: kept pairs 512 of 8256, per orbital 4.000, cond 1.284
N 128: band -1.0554 to -0.9336, gap 0.5432 hartree
N 32: E_x canonical -17.659677442 hartree
N 32: E_x localized -17.659677442 hartree
N 32: E_x from density matrix -17.659677442 hartree
N 32 operator, eps 1e-03: max error 3.012e-03, bound 3.588e-02, asymmetry 6.422e-04 hartree
N 32 operator, eps 1e-06: max error 1.405e-04, bound 1.422e-03, asymmetry 2.194e-05 hartree
N 32 operator, eps 1e-09: max error 7.277e-06, bound 7.364e-05, asymmetry 1.168e-06 hartree
N 128: E_x per orbital -0.55186410 hartree
N 128, eps 1e-03: pairs 256, error per orbital 9.949e-05, bound 2.602e-04 hartree
N 128, eps 1e-04: pairs 371, error per orbital 1.016e-05, bound 2.622e-05 hartree
N 128, eps 1e-05: pairs 384, error per orbital 3.544e-06, bound 9.176e-06 hartree
N 128, eps 1e-06: pairs 512, error per orbital 1.522e-07, bound 3.931e-07 hartree
N 128, eps 1e-07: pairs 640, error per orbital 7.227e-09, bound 1.864e-08 hartree
N 128, eps 1e-08: pairs 686, error per orbital 4.104e-09, bound 1.054e-08 hartree
N 128, eps 1e-09: pairs 768, error per orbital 3.642e-10, bound 9.399e-10 hartree
mean power of eps: energy 0.906, operator 0.436
N 128: pairs kept with canonical orbitals 8255
overlap decay rate from N 32: 0.7833 1/bohr
envelope prefactor with tenfold margin: 2.2066
predicted reach 18.647 bohr; farthest kept at N 128 12.000 bohr
smallest distance between selected grid points 4.000 bohr; pair bound 724.7
box length 64.0 bohr; screened E_x full cell -70.63858555 hartree
screened E_x from boxes -70.63858555 hartree
grid points transformed: boxes 131072, all pairs in full cell 16908288
metal, 33 orbitals: kept pairs 561 of 561
metal, 65 orbitals: kept pairs 2145 of 2145
3D, N 64: kept pairs 1120, per orbital 17.500, gap 0.3015 hartree
3D, N 512: kept pairs 10112, per orbital 19.750, gap 0.3000 hartree
3D, N 4096: kept pairs 78208, per orbital 19.094, gap 0.3010 hartree
3D, N 13824: kept pairs 266976, per orbital 19.312, gap 0.2998 hartree
tests ok
```
